**Oxidant flux singularity at a sharp corner**

**Statement**

Let oxide fill a wedge of opening angle α whose two faces are silicon. Let the oxidant diffuse with constant diffusivity D and be consumed at the silicon so fast that its concentration C is zero there. With r the distance from the corner and θ the angle from one face, the leading terms for r → 0 are

C ≈ a₁ r^(π/α) sin(πθ/α)

J ≈ D a₁ (π/α) r^(π/α − 1), with a₁ > 0,

where J is the flux into the silicon on either face. Two right-angled cases follow.

- Convex silicon corner (silicon fills π/2, oxide fills α = 3π/2): J diverges as r^(−1/3).
- Concave silicon corner (silicon fills 3π/2, oxide fills α = π/2): J vanishes in proportion to r.

The bottom corner of a trench etched into silicon is concave. If it carries an oxide of uniform thickness d, the flux near it is

J/J₀ ≈ πx/(4d), with J₀ = DC*/d,

where x is the distance along a face, C* is the concentration at the gas side of the oxide, and J₀ is the flux on a flat face in the same limit. A finite reaction coefficient k changes these laws at distances of order ℓ = D/k. At the concave corner the flux then tends to J₀πℓ/(4d) instead of zero, to leading order in ℓ/d.

**Premises and conventions**

1. The problem is two-dimensional. The trench edge is straight and long, and C does not vary along it.
2. Diffusion is quasi-steady: the interface moves slowly enough that the time derivative of C and transport by moving oxide are dropped. With constant D this gives ∇²C = 0 in the oxide.
3. The flux J is counted positive into the silicon. Continuity at the interface requires D ∂C/∂n = kC, where n points from the silicon into the oxide and k is constant.
4. The diffusion limit is ℓ = D/k → 0. The interface condition is then C = 0.
5. C is bounded, and positive inside the oxide. At the gas side C = C*, a constant.
6. The results give the instantaneous flux for a stated oxide shape. The speed at which the silicon interface recedes is proportional to J.

**Proof of the wedge law**

Step 1: project on the angle. Place the faces at θ = 0 and θ = α. For n = 1, 2, 3, … define βₙ = nπ/α and

cₙ(r) = (2/α) ∫₀^α C(r,θ) sin(βₙθ) dθ.

In polar coordinates, ∇²C = 0 reads

r ∂/∂r(r ∂C/∂r) + ∂²C/∂θ² = 0.

Multiply by (2/α) sin(βₙθ) and integrate over θ. Two integrations by parts move both angular derivatives onto the sine. The boundary terms vanish because both C and the sine are zero on the two faces. Hence

r d/dr(r dcₙ/dr) = βₙ² cₙ.

Step 2: solve for the radial part. The general solution is cₙ = aₙ r^(βₙ) + bₙ r^(−βₙ). Since C is bounded, cₙ is bounded as r → 0, so bₙ = 0. The sine series of C is therefore

C = Σₙ aₙ r^(βₙ) sin(βₙθ).

Step 3: show that the first term is present. On an arc r = R inside the wedge,

a₁ = (2/α) R^(−π/α) ∫₀^α C(R,θ) sin(πθ/α) dθ.

Both factors of the integrand are positive for 0 < θ < α, so a₁ > 0.

Step 4: bound the rest. If C ≤ M on this arc, the definition of cₙ gives |aₙ| ≤ 2M R^(−βₙ). For r < R the series and its derivatives therefore converge at least as fast as a geometric series times a power of n. The terms with n ≥ 2 are smaller than the first by a factor of order r^(π/α) as r → 0.

Step 5: take the flux. On the face θ = 0 the normal derivative is (1/r) ∂C/∂θ, so

J = D Σₙ aₙ βₙ r^(βₙ − 1).

On θ = α the normal into the oxide points toward smaller θ. The n-th term there carries the factor −cos(nπ) = (−1)^(n+1), which is +1 for n = 1. Both faces thus have the leading flux D a₁(π/α) r^(π/α − 1).

The exponent is positive for α < π, zero for α = π and negative for α > π. Inserting α = π/2 gives exponent 1, and α = 3π/2 gives −1/3. The divergence is integrable: the leading flux collected by one face between 0 and r is D a₁ r^(π/α), per unit length of edge.

**Amplitude for an oxide layer of uniform thickness**

The wedge alone leaves a₁ undetermined. A complete layer fixes it.

Step 6: define the layer. Let the silicon faces be the positive x axis and the positive y axis, meeting at the origin. The oxide has thickness d on both faces, so its gas side consists of the half-lines y = d, x ≥ d and x = d, y ≥ d. The two arms of this L-shaped region are taken as infinitely long.

Step 7: map a straight strip onto the layer. Write z = x + iy and w = u + iv with 0 < v < 1, and set

dz/dw = d √coth(πw/2), with z = 0 at w = 0.

The identity

coth(a + ib) = [sinh 2a − i sin 2b] / [cosh 2a − cos 2b],

with a = πu/2 and b = πv/2, shows that coth(πw/2) has a negative imaginary part throughout the strip. Its principal square root is therefore analytic there, with argument between −π/2 and 0. Multiplying dz/dw by the constant e^(iπ/4) makes its real part positive everywhere in the strip. Since the strip is convex, the Noshiro–Warschawski theorem makes the map one-to-one.

Step 8: check the boundaries.

- On v = 0, u > 0, the root is real and positive, so z runs along the positive x axis.
- On v = 0, u < 0, the root is −i times a positive number. As u decreases from 0, z runs up the positive y axis.
- On the segment w = iv, coth(iπv/2) = −i cot(πv/2). Therefore z(i) = d e^(iπ/4) ∫₀¹ √cot(πv/2) dv = d e^(iπ/4) √2 = d(1 + i), which is the gas-side corner.
- On v = 1, coth(πw/2) = tanh(πu/2). From z(i) the boundary runs parallel to the x axis for u > 0 and parallel to the y axis for u < 0.

These are the four boundary lines of the layer.

Step 9: read off C. The function C = C* v is the imaginary part of an analytic function of z multiplied by C*, so it satisfies ∇²C = 0. It equals 0 on the silicon and C* at the gas side. It is the bounded solution with these boundary values.

Step 10: find the flux. The gradient of C has magnitude C*|dw/dz|. On the silicon face with u > 0,

q ≡ J/J₀ = d |dw/dz| = √tanh(πu/2).

Differentiating q² = tanh(πu/2) gives 2q dq = (π/2)(1 − q⁴) du. With dx = d du/q this becomes

dx/d = (4/π) dq/(1 − q⁴),

in which the d below dx is the thickness. Since 1/(1 − q⁴) is half the sum of 1/(1 − q²) and 1/(1 + q²), integration from the corner gives

x/d = (2/π)(artanh q + arctan q).

Thus q rises from 0 at the corner toward 1 far along the face. For small q the bracket is 2q to leading order, so x/d ≈ 4q/π and J/J₀ ≈ πx/(4d). Comparison with Step 5 gives a₁ = πC*/(8d²), and near the corner

C ≈ πC* xy/(4d²).

**The convex counterpart**

Exchange the roles of the two boundaries. Silicon now fills x > d, y > d, and gas lies beyond the axes. The oxide again has thickness d on both silicon faces, and its outer corner is square. The concentration is C = C*(1 − v). On the silicon, v = 1, the flux ratio is

J/J₀ = √coth(πu/2) = 1/q,

with the same parameter q as before. The distance s from the silicon corner obeys ds = d q du, where d is again the thickness. Substitution of du gives ds/d = (4/π) q² dq/(1 − q⁴), and hence

s/d = (2/π)(artanh q − arctan q).

For small q the bracket is 2q³/3 to leading order, so

J/J₀ ≈ [4d/(3πs)]^(1/3).

This recovers the exponent −1/3 and supplies its prefactor. Corresponding points of the two solutions are:

| q | Concave: J/J₀ | at x/d | Convex: J/J₀ | at s/d |
|---|---|---|---|---|
| 1/4 | 1/4 | 0.319 | 4 | 0.00664 |
| 1/2 | 1/2 | 0.645 | 2 | 0.0545 |
| 3/4 | 3/4 | 1.03 | 4/3 | 0.210 |

Because q < 1, the flux at the convex corner exceeds J₀ at every finite distance along the faces. In this layer, constant-coefficient diffusion with C = 0 on the silicon makes the interface recede faster near the convex corner than on a flat face. A model in which a convex corner of this shape oxidizes more slowly must therefore change at least one premise. Letting D, k or C* depend on stress is one such change.

**Cut-off by a finite reaction coefficient**

Step 11: bound the flux. For finite k the condition D ∂C/∂n = kC makes C fall toward the silicon wherever C > 0, so C has no maximum on the interface. By the maximum principle C ≤ C* throughout the oxide. Hence J = kC ≤ kC*, and the divergence at the convex corner is removed.

Step 12: find the length scale. Let ℓ be much smaller than d. In the range ℓ ≪ r ≪ d the field must approach a₁ r^β sin(βθ), with β = π/α. Write r = ℓρ and C = a₁ ℓ^β F(ρ,θ). Then F is harmonic, obeys ∂F/∂n = F on the faces with n measured in units of ℓ, and approaches ρ^β sin(βθ) to leading order at large ρ. No parameter other than α remains, so the change of behavior occurs at r of order ℓ. If F has a finite positive value F(0) at the corner, the corner flux is

J(0) = kC(0) = D a₁ F(0) ℓ^(β − 1).

For the convex right angle this scales as ℓ^(−1/3), and for the concave one as ℓ.

Step 13: solve the concave case. For α = π/2 take

C = A(x + ℓ)(y + ℓ).

This function is harmonic because it is linear in x and in y. On y = 0, ∂C/∂y = A(x + ℓ) = C/ℓ, which is the required interface condition. The face x = 0 follows by symmetry. For r ≫ ℓ the field approaches Axy, and matching to Step 10 gives A = πC*/(4d²) to leading order in ℓ/d. The flux on the face y = 0 is then

J/J₀ ≈ π(x + ℓ)/(4d), for x ≪ d and ℓ ≪ d.

It equals πℓ/(4d) at the corner and doubles at x = ℓ. The linear law of the diffusion limit is recovered for x ≫ ℓ.

**Illustration: trench bottom corner of a power MOSFET**

Consider a model trench with a right-angled bottom corner and a thick oxide on its sidewall and floor. The assumed parameters are an oxide thickness d = 500 nm, a reaction length ℓ = D/k = 25 nm, and a silicon recession rate V₀ = 0.1 nm/s corresponding to the flux J₀. Here ℓ is less than a tenth of d, and the leading-order formulas are used.

At the corner,

J/J₀ ≈ πℓ/(4d) = 0.0393,

so the interface recedes there at V₀πℓ/(4d) = 0.00393 nm/s. At x = 100 nm along the floor, the flux ratio is π(x + ℓ)/(4d) = 0.196, and the recession rate is 0.0196 nm/s.

The diffusion-limit solution gives the width of the slowed region. Setting q = 1/2 in the closed form places half the flat-face flux at

x = (2d/π)(artanh ½ + arctan ½) = 322 nm

from the corner. In this model the concave bottom corner thus receives less oxidant than the flat parts of the sidewall and floor, and the finite reaction coefficient keeps its oxidation rate above zero.